# Representing Master-Equation Rates by Troe, Logarithmic and Chebyshev Forms: verification in Python

```python
# Result under test: a master-equation rate k(T,p) can be represented by Troe,
# PLOG and Chebyshev forms; their errors inside the fitted range follow node
# spacing and order, while behaviour outside follows the functional form.
# Symbols: T temperature (K), p pressure (bar), k rate (1/s), M gas density
# (1/cm^3), f equilibrium grain population, k0 and kinf the pressure limits,
# Fc central broadening, alpha energy-transfer decay length (1/cm).
import numpy as np
import mpmath as mp
from numpy.polynomial import chebyshev as cheb
from scipy import constants as const
from scipy.optimize import least_squares

C_CM = const.c * 100.0
KB_CM = const.k / (const.h * C_CM)
LN10 = np.log(10.0)
WELL = [420, 610, 790, 930, 1030, 1210, 1470, 2950, 3010]
SADDLE = [210, 330, 710, 890, 1190, 1430, 2970, 3030]
E0, E_TOP, BIN, GRAIN = 20000, 50000, 10, 250
Z_COLL = 4.0e-10
T_MIN, T_MAX, P_MIN, P_MAX = 800.0, 1800.0, 0.01, 100.0


def count_states(frequencies):
    states = np.zeros(E_TOP // BIN)
    states[0] = 1.0
    for frequency in frequencies:
        step = frequency // BIN
        for i in range(step, len(states)):
            states[i] += states[i - step]
    return states


ENERGY = np.arange(E_TOP // BIN) * float(BIN)
G_WELL = count_states(WELL)
G_SADDLE = count_states(SADDLE)
W_SADDLE = np.zeros_like(G_WELL)
# Half of the current bin is counted, as in the trapezoidal rule.
W_SADDLE[E0 // BIN:] = (np.cumsum(G_SADDLE) - G_SADDLE / 2)[:len(ENERGY) - E0 // BIN]


def density(T):
    """Gas density per bar in 1/cm^3."""
    return 1.0e5 / (const.k * T) * 1.0e-6


def alpha(T):
    return 300.0 * (T / 300.0) ** 0.8


def grain_model(T, grain=GRAIN):
    """Populations, reaction rates and transfer probability per collision."""
    weight = np.exp(-ENERGY / (KB_CM * T))
    per_grain = grain // BIN
    f = (G_WELL * weight).reshape(-1, per_grain).sum(axis=1)
    flux = C_CM * BIN * (W_SADDLE * weight).reshape(-1, per_grain).sum(axis=1)
    index = np.flatnonzero(f > 0)
    f, flux = f[index], flux[index]
    distance = np.abs(index[:, None] - index[None, :]) * grain
    w = np.tanh(grain / (2 * alpha(T))) * np.exp(-distance / alpha(T))
    w *= np.minimum(1.0, f[None, :] / f[:, None])
    np.fill_diagonal(w, 0.0)
    return f / f.sum(), flux / f, w


def lowest_eigenvalue(q, loss, f):
    """Smallest decay rate by subtraction-free elimination and iteration.

    q[b,i,j] is the rate i -> j and loss[b,i] the reactive loss, for batch b.
    """
    q, loss = q.copy(), loss.copy()
    size = len(f)
    total = np.zeros_like(loss)
    for n in range(size - 1, 0, -1):
        total[:, n] = q[:, n, :n].sum(axis=1) + loss[:, n]
        ratio = q[:, :n, n] / total[:, n, None]
        q[:, :n, :n] += ratio[:, :, None] * q[:, n, None, :n]
        loss[:, :n] += ratio * loss[:, n, None]
        q[:, :n, n] = ratio
    x = np.ones_like(loss)
    old = np.zeros(len(loss))
    for _ in range(100):
        b = x.copy()
        for n in range(size - 1, 0, -1):
            b[:, :n] += q[:, :n, n] * b[:, n, None]
        y = np.empty_like(b)
        y[:, 0] = b[:, 0] / loss[:, 0]
        for n in range(1, size):
            y[:, n] = (b[:, n] + (q[:, n, :n] * y[:, :n]).sum(axis=1)) / total[:, n]
        rate = (f * x * x).sum(axis=1) / (f * x * y).sum(axis=1)
        if np.max(np.abs(rate / old - 1) if old.all() else np.ones(1)) < 1e-12:
            return rate
        old = rate
        x = y / y.max(axis=1)[:, None]
    raise RuntimeError("inverse iteration did not converge")


def master_rate(T, pressures, grain=GRAIN):
    f, k_energy, w = grain_model(T, grain)
    omega = Z_COLL * density(T) * np.atleast_1d(pressures)
    return lowest_eigenvalue(omega[:, None, None] * w,
                             np.tile(k_energy, (len(omega), 1)), f)


def low_limit(T):
    f, k_energy, w = grain_model(T)
    bound = k_energy == 0
    loss = w[np.ix_(bound, ~bound)].sum(axis=1)
    return Z_COLL * lowest_eigenvalue(w[np.ix_(bound, bound)][None], loss[None], f[bound])[0]


def high_limit(T):
    def partition(frequencies):
        return np.prod(1 / (1 - np.exp(-np.array(frequencies) / (KB_CM * T))))
    return (const.k * T / const.h * partition(SADDLE) / partition(WELL)
            * np.exp(-E0 / (KB_CM * T)))


def dense_rate(T, p):
    f, k_energy, w = grain_model(T)
    omega = Z_COLL * density(T) * p
    root = np.sqrt(f)
    matrix = -omega * w * root[:, None] / root[None, :]
    matrix += np.diag(omega * w.sum(axis=1) + k_energy)
    return np.linalg.eigvalsh((matrix + matrix.T) / 2)[0]


# Solver checks: dense diagonalization, multiprecision solution, both limits.
dense_hot, safe_hot = dense_rate(1800.0, 1.0), master_rate(1800.0, 1.0)[0]
assert abs(dense_hot / safe_hot - 1) < 1e-5
dense_cold, safe_cold = dense_rate(600.0, 1.0), master_rate(600.0, 1.0)[0]

mp.mp.dps = 50
f_c, k_c, w_c = grain_model(600.0, 1000)
q_c = Z_COLL * density(600.0) * w_c
matrix_mp = mp.matrix(len(f_c), len(f_c))
for i in range(len(f_c)):
    for j in range(len(f_c)):
        matrix_mp[i, j] = -mp.mpf(float(q_c[i, j]))
    matrix_mp[i, i] = mp.fsum(mp.mpf(float(v)) for v in q_c[i]) + mp.mpf(float(k_c[i]))
lifetime = mp.lu_solve(matrix_mp, mp.matrix([1] * len(f_c)))
mean_life = mp.fsum(mp.mpf(float(f_c[i])) * lifetime[i] for i in range(len(f_c)))
mp_difference = abs(float(1 / mean_life) / master_rate(600.0, 1.0, 1000)[0] - 1)
assert mp_difference < 1e-8

T_EX = 1200.0
k0_ex, kinf_ex = low_limit(T_EX), high_limit(T_EX)
limit_low = master_rate(T_EX, 1e-7)[0] / (1e-7 * density(T_EX))
limit_high = master_rate(T_EX, 1e9)[0]
assert abs(limit_low / k0_ex - 1) < 5e-3
assert abs(limit_high / kinf_ex - 1) < 5e-3
grain_change = master_rate(T_EX, 1.0)[0] / master_rate(T_EX, 1.0, 100)[0] - 1
assert abs(grain_change) < 0.03

# Isotherm: rate bounds, concavity and the linear-interpolation error law.
p_iso = 10.0 ** np.linspace(-2, 2, 33)
k_iso = master_rate(T_EX, p_iso)
ln_iso, ln_p = np.log(k_iso), np.log(p_iso)
assert np.all(k_iso <= kinf_ex * 1.005)
assert np.all(k_iso <= k0_ex * density(T_EX) * p_iso * (1 + 1e-9))
curvature = np.diff(ln_iso, 2) / (LN10 / 8) ** 2
gap_decade = ln_iso - np.interp(ln_p, ln_p[::8], ln_iso[::8])
gap_half = ln_iso - np.interp(ln_p, ln_p[::4], ln_iso[::4])
gap_bound = LN10 ** 2 / 8 * np.max(np.abs(curvature))
assert np.all(curvature < 0) and gap_decade.min() > -1e-10
assert 0.7 * gap_bound < gap_decade.max() < 1.03 * gap_bound
assert 3.0 < gap_decade.max() / gap_half.max() < 5.0

# Training data at Gauss nodes; PLOG rows use the same temperatures.
N_T, N_P = 8, 9
gauss_t = np.cos((2 * np.arange(N_T) + 1) * np.pi / (2 * N_T))
gauss_p = np.cos((2 * np.arange(N_P) + 1) * np.pi / (2 * N_P))
T_train = 2 / (1 / T_MIN + 1 / T_MAX + gauss_t * (1 / T_MAX - 1 / T_MIN))
p_train = 10 ** ((np.log10(P_MIN * P_MAX) + gauss_p * np.log10(P_MAX / P_MIN)) / 2)
p_nodes = 10.0 ** np.linspace(-2, 2, 9)
train_all = np.log([master_rate(T, np.r_[p_train, p_nodes]) for T in T_train])
ln_train, ln_nodes = train_all[:, :N_P], train_all[:, N_P:]

# Separate test data, including points outside the fitted range.
T_test = 1 / np.linspace(1 / T_MIN, 1 / T_MAX, 13)
p_test = 10.0 ** np.r_[-4, -3, np.linspace(-2, 2, 17), 3, 4]
ln_test = np.log([master_rate(T, p_test) for T in T_test])
T_out = np.array([600.0, 2200.0])
ln_out = np.log([master_rate(T, p_test) for T in T_out])
inside = slice(2, 19)
slopes = np.diff(ln_test, axis=1) / np.diff(np.log(p_test))
assert slopes.min() > -1e-9 and slopes.max() < 1 + 1e-9
assert np.all(np.diff(slopes, axis=1) < 1e-9)


def arrhenius_basis(T):
    T = np.asarray(T, dtype=float)
    return np.column_stack([np.ones_like(T), np.log(T / 1000), 1000 / T])


def arrhenius_fit(T, ln_k):
    return np.linalg.lstsq(arrhenius_basis(T), ln_k, rcond=None)[0]


def log_broadening(log_pr, log_fc):
    x = log_pr - 0.4 - 0.67 * log_fc
    d = 0.75 - 1.27 * log_fc - 0.14 * x
    return log_fc * d ** 2 / (d ** 2 + x ** 2)


def centre(T, par):
    a, t3, t1 = par[0], 10 ** par[1], 10 ** par[2]
    return (1 - a) * np.exp(-T / t3) + a * np.exp(-T / t1)


def troe(T, p, par):
    T, p = np.asarray(T, dtype=float), np.asarray(p, dtype=float)
    ln_k0, ln_kinf = arrhenius_basis(T) @ par[:3], arrhenius_basis(T) @ par[3:6]
    ln_pr = (ln_k0 + np.log(density(T)) - ln_kinf)[:, None] + np.log(p)[None, :]
    log_fc = np.log10(centre(T, par[6:]))[:, None]
    return (ln_kinf[:, None] - np.logaddexp(0, -ln_pr)
            + LN10 * log_broadening(ln_pr / LN10, log_fc))


fit_k0 = arrhenius_fit(T_train, np.log([low_limit(T) for T in T_train]))
fit_kinf = arrhenius_fit(T_train, np.log([high_limit(T) for T in T_train]))
fixed = np.r_[fit_k0, fit_kinf]
trials = [least_squares(lambda s: (troe(T_train, p_train, np.r_[fixed, s]) - ln_train).ravel(),
                        start, bounds=([0, 2, 2], [1, 6, 6]), max_nfev=400)
          for start in ([0.5, 2.6, 3.5], [0.5, 3.0, 4.0], [0.8, 3.5, 3.0])]
par_fixed = np.r_[fixed, min(trials, key=lambda r: r.cost).x]
free = least_squares(lambda s: (troe(T_train, p_train, s) - ln_train).ravel(), par_fixed,
                     bounds=([-np.inf] * 6 + [0, 2, 2], [np.inf] * 6 + [1, 6, 6]),
                     x_scale='jac', max_nfev=600)
par_free = free.x
tail_power = 0.14 ** 2 / (1 + 0.14 ** 2)
for extreme in (-1e7, 1e7):
    assert abs(log_broadening(extreme, np.log10(0.3)) / np.log10(0.3) - tail_power) < 1e-6


def plog(T, p, nodes, coefficients, extend=False):
    table = arrhenius_basis(T) @ coefficients
    x, xn = np.log(p), np.log(nodes)
    i = np.clip(np.searchsorted(xn, x) - 1, 0, len(xn) - 2)
    t = (x - xn[i]) / (xn[i + 1] - xn[i])
    if not extend:
        t = np.clip(t, 0, 1)
    return table[:, i] * (1 - t) + table[:, i + 1] * t


rows_half = arrhenius_fit(T_train, ln_nodes)
rows_decade, nodes_decade = rows_half[:, ::2], p_nodes[::2]
row_error = np.max(np.abs(arrhenius_basis(T_test) @ rows_half - ln_test[:, inside][:, ::2]))

# Chebyshev coefficients from the discrete orthogonality of Gauss nodes.
vt, vp = cheb.chebvander(gauss_t, N_T - 1), cheb.chebvander(gauss_p, N_P - 1)
norm_t, norm_p = np.full(N_T, 2 / N_T), np.full(N_P, 2 / N_P)
norm_t[0], norm_p[0] = 1 / N_T, 1 / N_P
coef = norm_t[:, None] * (vt.T @ (ln_train / LN10) @ vp) * norm_p[None, :]
design = np.kron(vt[:, :5], vp[:, :5])
direct = np.linalg.lstsq(design, (ln_train / LN10).ravel(), rcond=None)[0].reshape(5, 5)
assert np.max(np.abs(direct - coef[:5, :5])) < 1e-9


def reduced(T, p):
    u = (2 / np.asarray(T) - 1 / T_MIN - 1 / T_MAX) / (1 / T_MAX - 1 / T_MIN)
    v = (2 * np.log10(p) - np.log10(P_MIN * P_MAX)) / np.log10(P_MAX / P_MIN)
    return u, v


def chebyshev(T, p, order):
    u, v = reduced(T, p)
    return LN10 * (cheb.chebvander(u, order - 1) @ coef[:order, :order]
                   @ cheb.chebvander(v, order - 1).T)


v_out = reduced([T_EX], np.array([1e3, 1e4]))[1]
growth = cheb.chebvander(v_out, 6)[:, 6]
assert np.allclose(growth, np.cosh(6 * np.arccosh(v_out)), rtol=1e-10)

methods = {
    'Troe, fixed limits': (9, lambda T, p: troe(T, p, par_fixed)),
    'Troe, all free': (9, lambda T, p: troe(T, p, par_free)),
    'PLOG decade, held': (15, lambda T, p: plog(T, p, nodes_decade, rows_decade)),
    'PLOG decade, line': (15, lambda T, p: plog(T, p, nodes_decade, rows_decade, True)),
    'PLOG half-dec, held': (27, lambda T, p: plog(T, p, p_nodes, rows_half)),
    'Chebyshev 4x4': (16, lambda T, p: chebyshev(T, p, 4)),
    'Chebyshev 5x5': (25, lambda T, p: chebyshev(T, p, 5)),
    'Chebyshev 7x7': (49, lambda T, p: chebyshev(T, p, 7)),
}


def worst_ratio(difference):
    flat = np.ravel(difference)
    return np.exp(flat[np.argmax(np.abs(flat))])


in_error, p_ratio, t_ratio, example = {}, {}, {}, {}
p_ex, k_ex = p_iso[12], k_iso[12]
for name, (_, predict) in methods.items():
    delta = predict(T_test, p_test) - ln_test
    in_error[name] = 100 * np.expm1(np.max(np.abs(delta[:, inside])))
    p_ratio[name] = [worst_ratio(delta[:, c]) for c in (0, 1, 19, 20)]
    delta_t = predict(T_out, p_test[inside]) - ln_out[:, inside]
    t_ratio[name] = [worst_ratio(row) for row in delta_t]
    example[name] = np.exp(predict(np.array([T_EX]), np.array([p_ex]))[0, 0])

assert in_error['Chebyshev 7x7'] < in_error['Chebyshev 4x4']
assert in_error['Chebyshev 7x7'] < in_error['PLOG decade, held']
assert abs(np.log(p_ratio['Troe, fixed limits'][0])) < np.log(p_ratio['PLOG decade, held'][0])
# Exact end-node lines must overestimate a concave isotherm outside the range.
low_line = ln_test[:, 2] - 2 * (ln_test[:, 6] - ln_test[:, 2])
high_line = ln_test[:, 18] + 2 * (ln_test[:, 18] - ln_test[:, 14])
assert np.all(low_line >= ln_test[:, 0]) and np.all(high_line >= ln_test[:, 20])

print(f"Threshold {E0} cm^-1; grain {GRAIN} cm^-1; top {E_TOP} cm^-1")
print(f"Z = {Z_COLL:.1e} cm^3/s; alpha(1200 K) = {alpha(T_EX):.1f} cm^-1")
print(f"Dense/safe k, 1800 K, 1 bar: {dense_hot:.6e} / {safe_hot:.6e} s^-1")
print(f"Dense/safe k, 600 K, 1 bar: {dense_cold:.3e} / {safe_cold:.3e} s^-1")
print(f"Multiprecision relative difference, 600 K: {mp_difference:.1e}")
print(f"k change, grain 250 against 100 cm^-1: {100 * grain_change:.3f} %")
print(f"1200 K: k0 = {k0_ex:.5e} cm^3/s; kinf = {kinf_ex:.5e} s^-1")
print(f"Limit ratios ME/formula: low {limit_low / k0_ex:.6f}, high {limit_high / kinf_ex:.6f}")
print(f"Example p = {p_ex:.5f} bar; M = {density(T_EX) * p_ex:.5e} cm^-3")
print(f"Example k0*M = {k0_ex * density(T_EX) * p_ex:.5e} s^-1")
print(f"Example Pr = {k0_ex * density(T_EX) * p_ex / kinf_ex:.5f}; k_ME = {k_ex:.5e} s^-1")
print(f"Largest |d2 ln k/d(ln p)2|, 1200 K: {np.max(np.abs(curvature)):.5f}")
print(f"Log gap: decade {gap_decade.max():.5f}, bound {gap_bound:.5f}, half {gap_half.max():.5f}")
print(f"Pressure slope range on test grid: {slopes.min():.5f} to {slopes.max():.5f}")
print(f"Largest Arrhenius-row log error: {row_error:.5f}")
print("Fixed Troe a, T3/K, T1/K:", f"{par_fixed[6]:.5f}, {10**par_fixed[7]:.2f}, {10**par_fixed[8]:.2f}")
print("Fixed Fc at 800, 1200, 1800 K:", *[f"{centre(T, par_fixed[6:]):.4f}" for T in (800, 1200, 1800)])
print(f"Troe tail exponent of Fc: {tail_power:.5f}")
node_values = np.exp(arrhenius_basis([T_EX]) @ rows_decade)[0]
print(f"PLOG k(1200 K) at 0.1, 1 bar: {node_values[1]:.5e}, {node_values[2]:.5e} s^-1")
print("Chebyshev a00, a10, a01, a11:", *[f"{coef[i, j]:.5f}" for i, j in ((0, 0), (1, 0), (0, 1), (1, 1))])
print(f"Reduced p at 1e3, 1e4 bar: {v_out[0]:.2f}, {v_out[1]:.2f}; T6: {growth[0]:.1f}, {growth[1]:.1f}")
print("Method: parameters; max in-range error; example k")
for name, (number, _) in methods.items():
    print(f"{name}: {number}; {in_error[name]:.3f} %; {example[name]:.5e} s^-1")
print("Worst fit/ME ratio over 800-1800 K at 1e-4, 1e-3, 1e3, 1e4 bar")
for name in methods:
    print(f"{name}:", *[f"{value:.4g}" for value in p_ratio[name]])
print("Worst fit/ME ratio over 0.01-100 bar at 600, 2200 K")
for name in methods:
    print(f"{name}:", *[f"{value:.4g}" for value in t_ratio[name]])
print("ALL CHECKS PASSED")
```

Printed output:

```
Threshold 20000 cm^-1; grain 250 cm^-1; top 50000 cm^-1
Z = 4.0e-10 cm^3/s; alpha(1200 K) = 909.4 cm^-1
Dense/safe k, 1800 K, 1 bar: 1.832323e+05 / 1.832323e+05 s^-1
Dense/safe k, 600 K, 1 bar: 2.945e-07 / 2.491e-08 s^-1
Multiprecision relative difference, 600 K: 4.4e-16
k change, grain 250 against 100 cm^-1: -0.114 %
1200 K: k0 = 1.57727e-16 cm^3/s; kinf = 2.14431e+03 s^-1
Limit ratios ME/formula: low 0.999998, high 1.000012
Example p = 0.31623 bar; M = 1.90869e+18 cm^-3
Example k0*M = 3.01051e+02 s^-1
Example Pr = 0.14040; k_ME = 1.26480e+02 s^-1
Largest |d2 ln k/d(ln p)2|, 1200 K: 0.09041
Log gap: decade 0.05840, bound 0.05992, half 0.01495
Pressure slope range on test grid: 0.00305 to 0.99673
Largest Arrhenius-row log error: 0.02337
Fixed Troe a, T3/K, T1/K: 0.33595, 545.89, 21428.03
Fixed Fc at 800, 1200, 1800 K: 0.4770 0.3914 0.3334
Troe tail exponent of Fc: 0.01922
PLOG k(1200 K) at 0.1, 1 bar: 5.56655e+01, 2.59856e+02 s^-1
Chebyshev a00, a10, a01, a11: 1.34314 3.92543 1.10420 0.32943
Reduced p at 1e3, 1e4 bar: 1.50, 2.00; T6: 161.0, 1351.0
Method: parameters; max in-range error; example k
Troe, fixed limits: 9; 19.501 %; 1.40178e+02 s^-1
Troe, all free: 9; 6.901 %; 1.32578e+02 s^-1
PLOG decade, held: 15; 8.083 %; 1.20271e+02 s^-1
PLOG decade, line: 15; 8.083 %; 1.20271e+02 s^-1
PLOG half-dec, held: 27; 3.577 %; 1.26115e+02 s^-1
Chebyshev 4x4: 16; 1.574 %; 1.27428e+02 s^-1
Chebyshev 5x5: 25; 0.332 %; 1.26790e+02 s^-1
Chebyshev 7x7: 49; 0.030 %; 1.26504e+02 s^-1
Worst fit/ME ratio over 800-1800 K at 1e-4, 1e-3, 1e3, 1e4 bar
Troe, fixed limits: 0.859 0.832 0.9492 0.9268
Troe, all free: 1.146 1.071 1.206 1.353
PLOG decade, held: 94.35 9.506 0.4989 0.3761
PLOG decade, line: 2.82 1.533 1.647 4.098
PLOG half-dec, held: 94.35 9.506 0.4989 0.3761
Chebyshev 4x4: 0.4682 0.858 0.8079 0.4621
Chebyshev 5x5: 0.762 0.9563 0.8925 0.561
Chebyshev 7x7: 0.5236 0.9142 1.085 2.17
Worst fit/ME ratio over 0.01-100 bar at 600, 2200 K
Troe, fixed limits: 0.8493 0.8498
Troe, all free: 1.242 1.05
PLOG decade, held: 0.7176 1.172
PLOG decade, line: 0.7176 1.172
PLOG half-dec, held: 0.7189 1.172
Chebyshev 4x4: 2.053 1.129
Chebyshev 5x5: 0.5953 1.037
Chebyshev 7x7: 0.8212 0.9859
ALL CHECKS PASSED
```
